# Locating Fermi-level pinning at a semiconductor/electrolyte contact by bracketed charge balance

## Definitions and conventions

An n-type, wide-gap semiconductor fills $x>0$ and touches an electrolyte at $x=0$. The electrode is planar and in the dark, and holes are neglected. All $N$ donors per volume are ionized, electrons obey Boltzmann statistics, and no current flows, so one Fermi level $E_F$ describes the whole semiconductor.

The potential $\psi(x)$ is measured from the bulk, and $\phi=\psi(0)$ is the surface potential. Positive $\phi$ attracts electrons (accumulation); negative $\phi$ repels them (depletion). I write $v=q\phi/kT$ with $q>0$, and $L_D=\sqrt{\varepsilon kT/(q^2N)}$ for the Debye length.

The Helmholtz layer is a capacitor of constant capacitance $C_H$ per area. The bias $W$ is counted from the flat-band potential of a surface without traps, and is positive when the electrode is made more negative. The surface potential relative to the solution then differs from its value at that reference by $\phi-W$: band bending raises it by $\phi$, and the bias lowers it by $W$. The total charge per area on the semiconductor side is therefore
$$Q(\phi)=C_H(\phi-W).\tag{1}$$

"Pinned" needs a definition. The conduction-band edge at the surface lies above the Fermi level by $E_c-E_F=\zeta-q\phi$, where $\zeta=kT\ln(N_c/N)$ is the bulk value and $N_c$ the effective density of states. If a bias step changes $\phi$, the Fermi level moves relative to the surface bands. If the step falls across the Helmholtz layer instead, the Fermi level is pinned relative to those bands. The measure is the share $s=d\phi/dW$. The change is gradual, so I define the onset by convention as $s=1/2$.

## The naive scheme and where it breaks

Equation (1) can be rearranged into an iteration,
$$\phi_{k+1}=T(\phi_k),\qquad T(\phi)=W+\frac{Q(\phi)}{C_H}.$$
One starts from $\phi_0=W$, the assumption that all the bias falls in the semiconductor, and corrects repeatedly. Define the differential capacitance of the semiconductor side as $C=-dQ/d\phi$. It is positive, because raising $\phi$ brings in electrons. Near the solution $\phi_*$, a small error $e_k=\phi_k-\phi_*$ obeys
$$e_{k+1}\simeq T'(\phi_*)\,e_k=-\frac{C(\phi_*)}{C_H}\,e_k .$$
The error alternates in sign, and it shrinks geometrically only if $C<C_H$; at $C=C_H$ the linear term gives no reduction.

Now differentiate (1), written as $W=\phi-Q/C_H$:
$$\frac{dW}{d\phi}=1+\frac{C}{C_H},\qquad s=\frac{C_H}{C_H+C}.\tag{2}$$
The onset $s=1/2$ is the condition $C=C_H$. The naive iteration thus loses local stability at the very point it is meant to find, and in the pinned regime small errors grow, so it fails unless an iterate happens to hit the solution exactly. The condition $C<C_H$ is only local and does not secure convergence from $\phi_0=W$. In the trap example below, at $W=0.4$ V, where $s=0.73$, that start gives $\phi_1\approx-32$ V and $\phi_2\approx0.88$ V, and the iterates run away.

Equation (2) also corrects a loose picture. A space-charge layer in series with a Helmholtz capacitor does not by itself imply pinning. While $C\ll C_H$, the semiconductor takes nearly all the bias and its surface band edges stay fixed relative to the solution. Pinning requires a large capacitance on the semiconductor side, so the next task is to find $C$.

## The charge of the space-charge layer

The charge density is $qN(1-e^{u})$ with $u=q\psi/kT$. Poisson's equation is
$$\psi''=-\frac{qN}{\varepsilon}\left(1-e^{u}\right).$$
Multiply by $\psi'$ and integrate from the bulk, where $\psi=\psi'=0$, to a point with potential $\psi$:
$$\frac{(\psi')^2}{2}=\frac{qN}{\varepsilon}\int_0^\psi\left(e^{q\psi_1/kT}-1\right)d\psi_1=\frac{NkT}{\varepsilon}\left(e^u-1-u\right).$$
The total charge is $Q_{sc}=-\varepsilon\int_0^\infty\psi''dx=\varepsilon\psi'(0)$. Because $\psi$ decays from $\phi$ to zero, $\psi'(0)$ has the sign opposite to $\phi$. Hence
$$Q_{sc}=-\operatorname{sgn}(v)\sqrt{2\varepsilon kTN}\,\sqrt{h},\qquad h(v)=e^v-1-v.\tag{3}$$

Differentiating with $dv/d\phi=q/kT$ and $h'=e^v-1$ gives
$$C_{sc}=\frac{q}{kT}\sqrt{2\varepsilon kTN}\,\frac{|h'|}{2\sqrt h}=\frac{\varepsilon}{L_D}\,\frac{|e^v-1|}{\sqrt{2(e^v-1-v)}}.\tag{4}$$
The last step uses $\sqrt{2\varepsilon kTN}=\sqrt2\,(\varepsilon/L_D)(kT/q)$. Near flat band $h\simeq v^2/2$, so $C_{sc}\to\varepsilon/L_D$. In deep depletion $C_{sc}\simeq(\varepsilon/L_D)/\sqrt{2|v|}$, which is small. In strong accumulation it grows as $e^{v/2}$.

$C_{sc}$ increases with $\phi$ throughout. By (4), $C_{sc}^2\propto h'^2/h$, and
$$\frac{d}{dv}\frac{h'^2}{h}=\frac{h'(2hh''-h'^2)}{h^2},\qquad 2hh''-h'^2=e^{2v}-1-2ve^v=2e^v(\sinh v-v).$$
Both $h'$ and $\sinh v-v$ have the sign of $v$, so the derivative is positive on either side of flat band. As $C_{sc}$ runs from zero to infinity, a trap-free surface has one onset.

Equations (3) and (4) lose digits near $v=0$, where nearly equal numbers are subtracted. With $r=2h/v^2$ they become
$$Q_{sc}=-\frac{\varepsilon}{L_D}\frac{kT}{q}\,v\sqrt r,\qquad C_{sc}=\frac{\varepsilon}{L_D}\,\frac{(e^v-1)/v}{\sqrt r},$$
and $r\simeq1+v/3+v^2/12$ serves for $|v|<10^{-3}$. The sign function has disappeared as well.

## Surface levels

Let the surface carry $N_t$ acceptor-like levels per area, neutral when empty and charged $-q$ when filled, at energy $\Delta$ below the surface band edge. Any degeneracy factor is absorbed in $\Delta$. The level lies above $E_F$ by $\zeta-\Delta-q\phi$, so in equilibrium its filling is
$$f=\frac{1}{1+\exp[(\zeta-\Delta-q\phi)/kT]},\qquad Q_{ss}=-qN_tf .$$
Since $df/d\phi=(q/kT)f(1-f)$,
$$C_{ss}=\frac{q^2N_t}{kT}f(1-f).\tag{5}$$
This peaks at $q^2N_t/(4kT)$ when the level is half filled, at $q\phi_{1/2}=\zeta-\Delta$.

Up to half filling, both $C_{sc}$ and $C_{ss}$ rise with $\phi$. An onset in this range is therefore guaranteed if $C_{sc}+C_{ss}$ exceeds $C_H$ at half filling:
$$N_t>\frac{4kT}{q^2}\left[C_H-C_{sc}(\phi_{1/2})\right].\tag{6}$$
The condition is sufficient. A slightly smaller $N_t$ could still give a crossing just past half filling, because $C_{sc}$ is still rising there.

## A bracket that cannot fail

With $Q=Q_{sc}+Q_{ss}$, charge balance is
$$W=g(\phi),\qquad g(\phi)=\phi-\frac{Q_{sc}+Q_{ss}}{C_H},\qquad g'=1+\frac{C_{sc}+C_{ss}}{C_H}>1.$$
The quantity that destabilized the iteration now helps. Because $g$ rises steadily, there is one root $\phi_*$. By the mean-value theorem, $W-g(0)=g'(\xi)\,\phi_*$ for some $\xi$ between 0 and $\phi_*$. As $g'>1$, $\phi_*$ has the sign of $W-g(0)$ and a smaller magnitude. The root lies between $0$ and $W-g(0)$, and bisection can start there without a guess. The argument uses only $C>0$, so it survives if other charges that fall with rising $\phi$ are added.

The onset does not require solving the balance at all. The condition $C=C_H$ contains $\phi$ but not $W$, so it is solved for $\phi$ first, and $W=g(\phi)$ follows by substitution. The scheme is:

1. For a given $W$, bisect $g(\phi)-W$ between $0$ and $W-g(0)$, and evaluate $s$ from (2).
2. For the onsets, scan $C_{sc}+C_{ss}-C_H$ over $\phi$ and bisect wherever it changes sign.
3. Convert each onset to bias with $W=g(\phi)$.

The scan is needed because past half filling $C_{ss}$ falls while $C_{sc}$ rises, so several crossings can occur. Here it runs from $-1.0$ to $0.5$ V in 1 mV steps. Two crossings inside one step would be missed.

The bracket was tested on 200 random interfaces, with $10^{14}$ to $10^{19}$ donors/cm³, $C_H$ from 5 to 40 µF/cm², up to about $3\times10^{14}$ traps/cm² and $|W|\le1$ V. Each root reproduced its bias within $10^{-9}$ V.

## Example without traps

Take $T=298.15$ K, relative permittivity 100, density-of-states mass $10\,m_0$, $N=10^{18}$ cm⁻³ and $C_H=20$ µF/cm². Then $kT/q=0.0257$ V, $L_D=11.9$ nm, $\varepsilon/L_D=7.43$ µF/cm² and $\zeta=0.171$ eV.

At $W=-0.6$ V the semiconductor takes 0.945 of a small step, so the band edges barely move under that step, although they have shifted by $\phi-W=0.060$ V in total since flat band. At $W=0.2$ V the bracket is 0 to 0.2 V. Reducing it below $10^{-12}$ V takes 38 halvings, since $\log_2(0.2/10^{-12})\simeq37.5$, and gives $\phi=0.1035$ V with $s=0.330$. There $C/C_H=1/0.330-1=2.03$, so the naive iteration would double a small error at every step.

The onset is at $\phi=0.0644$ V and $W=0.104$ V, in accumulation. The difference is the Helmholtz drop, which has a closed form. Setting $C_H=C_{sc}$ and dividing (3) by (4),
$$W-\phi=-\frac{Q_{sc}}{C_{sc}}=\frac{2kT}{q}\frac{h}{h'}=\frac{2kT}{q}\left[1-\frac{v}{e^v-1}\right].$$
With $v=2.507$ the bracket is $1-2.507/11.26=0.777$, and the drop is $0.0514\times0.777=0.040$ V. For lightly doped material $v$ is large and the drop approaches $2kT/q$.

The same limit fixes the surface electron density $n_s=Ne^v$. For large $v$, (4) gives $C_H^2\simeq(\varepsilon/L_D)^2e^v/2$. Inserting $(\varepsilon/L_D)^2=\varepsilon q^2N/kT$,
$$n_s\simeq\frac{2kT\,C_H^2}{q^2\varepsilon}=1.45\times10^{19}\ \text{cm}^{-3},$$
independent of doping. With all else fixed, the computed $n_s$ is 1.44, 1.41 and $1.23\times10^{19}$ cm⁻³ for $10^{16}$, $10^{17}$ and $10^{18}$ donors/cm³. At $10^{19}$ donors/cm³ the limit fails: $\varepsilon/L_D=23.5$ µF/cm² already exceeds $C_H$, and the onset moves into slight depletion, at $\phi=-0.013$ V.

## Example with traps

Now add $N_t=5\times10^{13}$ cm⁻² at $\Delta=0.6$ eV. Half filling occurs at $\phi_{1/2}=0.171-0.6=-0.429$ V, in depletion, where $C_{sc}=1.33$ µF/cm². The peak of $C_{ss}$ is 77.9 µF/cm², so the share there is $20/(20+77.9+1.3)=0.20$. The Fermi level is pinned in the gap, though it still moves.

There are three crossings:

- Pinning begins at $W=-0.530$ V, $\phi=-0.497$ V, with filling 0.0644.
- It ends at $W=-0.033$ V, $\phi=-0.360$ V, with filling 0.9365.
- It begins again at $W=0.505$ V, $\phi=0.064$ V, through accumulation.

Across the first range the bias changes by 0.496 V and $\phi$ by only 0.138 V. The rest falls across the Helmholtz layer. Trap charging supplies $(0.9365-0.0644)\times0.4005=0.349$ V, where $qN_t/C_H=0.4005$ V is the shift for complete filling. The remaining 0.009 V comes from the change in space charge. The last onset has the same $\phi$ as on the trap-free surface, and its bias is larger by that full shift, because the level is then full and adds only a constant charge.

Condition (6) gives a threshold of $1.20\times10^{13}$ cm⁻²; dropping $C_{sc}$ would give $1.28\times10^{13}$ cm⁻². As a test, $\phi(W)$ was solved near half filling and differentiated numerically. Its least slope was within 0.002 of one half at the threshold, above 0.51 at 90% of it, and below 0.49 at 110%.

A further test avoids the first integral. Poisson's equation was solved as a boundary-value problem, with $\varepsilon\psi'(0)+Q_{ss}=C_H(\phi-W)$ at the surface and $\psi=0$ at $25L_D$, starting from a profile scaled to the bisected root. At the five onsets of the trap-free, trapped and $10^{19}$ cm⁻³ cases, $\phi$ agreed within $10^{-11}$ V. Slopes from bias steps of ±1 mV differed from one half by at most $6.4\times10^{-6}$.

## How far the numbers carry over

The parameters are rough, rounded values in the regime of reduced n-type rutile TiO₂ in a concentrated aqueous electrolyte. The shifts below refer to $\phi$ at the trap-free onset, with the other inputs held fixed.

Rutile's permittivity is anisotropic. Rough values of 86 and 170 for the two directions shift the onset by $+4$ and $-16$ mV. Working at 350 K shifts it by $+17$ mV. For the mass $10\,m_0$, Fermi–Dirac statistics change it by only 0.2 mV, but at $W=0.3$ V the band edge is just 0.040 eV above $E_F$, and Boltzmann results there are approximate. The mass is uncertain. With Fermi–Dirac statistics the onset shifts by $+0.6$, $+2.6$ and $+7.7$ mV for $5$, $2$ and $1\,m_0$; at $1\,m_0$ the band edge is only 0.010 eV above $E_F$ there, and the Boltzmann model no longer applies. Within Boltzmann statistics the mass leaves this $\phi$ unchanged, but halving or doubling it changes $E_c-E_F$ at onset, 0.107 eV, by $\mp27$ meV. In 1 mol/L electrolyte the diffuse layer, about 228 µF/cm² in series with $C_H$, shifts the onset by $-5$ mV.

If the surface is treated as a hard wall for electrons of mass $m=10\,m_0$, their waves vanish there. Averaging $2\sin^2kz=1-\cos2kz$ over a Maxwell distribution gives a density proportional to $1-\exp(-2mkTz^2/\hbar^2)$ at depth $z$. The missing electrons correspond to an empty layer of thickness $(\sqrt\pi/2)\hbar/\sqrt{2mkT}=0.34$ nm. Treated as a series capacitor with the bulk permittivity, it shifts the onset by about $+8$ mV. This is an estimate. The layer is of lattice size, where an effective mass and the bulk permittivity are doubtful, and its thickness scales as $m^{-1/2}$ with the mass along the normal. For $m=m_0$ it is 1.08 nm, and the quantum and Fermi–Dirac corrections together shift the onset by about $+37$ mV, more than half of $\phi$.

The single sharp trap energy is also an idealization, and it matters for pinning in the gap. A Gaussian spread of 0.1 eV lowers the peak of $C_{ss}$ from 77.9 to 29.1 µF/cm². The share at the centre rises from 0.20 to $20/(20+29.1+1.3)=0.40$, and the threshold density rises by the factor $77.9/29.1$, to about $3.2\times10^{13}$ cm⁻².

Traps must also keep up with the bias. If their filling is frozen during a fast step, $C_{ss}$ drops out of (2), and the share at half filling returns to $20/21.3=0.94$. Pinning by traps therefore depends on the time scale of the measurement. Full ionization holds only for shallow donors. With degeneracy factor 2, a donor level 0.05, 0.1 or 0.2 eV below the band edge shifts the trap-free onset by about $+0.1$, $+2$ or $+31$ mV. Faradaic current, proton insertion and polaron formation are outside the model, and their effect on the onset has not been estimated here. The numerical output below lists the values used.

## Numbers as computed

```
Inputs: T 298.15 K, eps_r 100, mass 10 m0, C_H 20 uF/cm2
Donors 1.0e+18 /cm3; traps 5.0e+13 /cm2 at 0.6 eV below Ec
kT/q 0.02569 V; Debye length 11.92 nm; flat-band C_sc 7.431 uF/cm2
Nc 7.862e+20 /cm3; bulk Ec-EF 0.1713 eV
no traps: W -0.6 V, phi -0.5396 V, share 0.945, surface Ec-EF 0.7109 eV
no traps: W -0.3 V, phi -0.2593 V, share 0.920, surface Ec-EF 0.4306 eV
no traps: W +0.0 V, phi +0.0000 V, share 0.729, surface Ec-EF 0.1713 eV
no traps: W +0.1 V, phi +0.0622 V, share 0.510, surface Ec-EF 0.1091 eV
no traps: W +0.2 V, phi +0.1035 V, share 0.330, surface Ec-EF 0.0678 eV
no traps: W +0.3 V, phi +0.1309 V, share 0.227, surface Ec-EF 0.0404 eV
traps: W -0.8 V, phi -0.7294 V, share 0.952, surface Ec-EF 0.9007 eV
traps: W -0.6 V, phi -0.5439 V, share 0.812, surface Ec-EF 0.7152 eV
traps: W -0.4 V, phi -0.4540 V, share 0.241, surface Ec-EF 0.6253 eV
traps: W -0.2 V, phi -0.4117 V, share 0.219, surface Ec-EF 0.5830 eV
traps: W +0.0 V, phi -0.3407 V, share 0.645, surface Ec-EF 0.5120 eV
traps: W +0.2 V, phi -0.1687 V, share 0.899, surface Ec-EF 0.3400 eV
traps: W +0.4 V, phi -0.0004 V, share 0.730, surface Ec-EF 0.1717 eV
traps: W +0.6 V, phi +0.1033 V, share 0.331, surface Ec-EF 0.0680 eV
Bisection, no traps, W 0.2 V: bracket 0 to 0.200 V, 38 halvings, root 0.103487 V
Bisection, traps, W -0.2 V: g(0) 0.4005 V, far end -0.6005 V, 40 halvings, root -0.411742 V
Trap-free onset: phi 0.06440 V, W 0.10435 V, Helmholtz drop 0.03995 V
At that onset: v 2.5067, charge -0.7990 uC/cm2, field 0.0902 MV/cm
At that onset: surface Ec-EF 0.1069 eV
Trap case crossing: phi -0.49748 V, W -0.52955 V, filling 0.0644
Trap case crossing: phi -0.35956 V, W -0.03312 V, filling 0.9365
Trap case crossing: phi +0.06440 V, W +0.50490 V, filling 1.0000
Gap pinning range: W 0.4964 V, phi 0.1379 V; full-filling shift 0.4005 V
Half filling at phi -0.4287 V, C_sc there 1.327 uF/cm2
Trap threshold: 1.198e+13 /cm2; ignoring C_sc 1.283e+13 /cm2
Donors 1e+16 /cm3: onset phi +0.1869 V, surface n 1.443e+19 /cm3, flat-band C 0.74 uF/cm2
Donors 1e+17 /cm3: onset phi +0.1271 V, surface n 1.408e+19 /cm3, flat-band C 2.35 uF/cm2
Donors 1e+18 /cm3: onset phi +0.0644 V, surface n 1.226e+19 /cm3, flat-band C 7.43 uF/cm2
Donors 1e+19 /cm3: onset phi -0.0130 V, surface n 6.035e+18 /cm3, flat-band C 23.50 uF/cm2
Light-doping limit of surface n at onset 1.449e+19 /cm3
Poisson check: largest phi error 7.0e-12 V, largest share error 6.4e-06
Neglected, Fermi-Dirac: onset shift +0.22 mV
Neglected, quantum dead layer 0.341 nm: onset shift +8.05 mV
Neglected, diffuse layer at 1 mol/L, 228 uF/cm2: onset shift -4.88 mV
Anisotropy, eps_r 86: onset shift +4.32 mV
Anisotropy, eps_r 170: onset shift -15.65 mV
Mass 5 m0: change of Ec-EF at onset -26.7 meV
Mass 20 m0: change of Ec-EF at onset +26.7 meV
At 350 K: onset shift +16.59 mV
Peak C_ss: sharp level 77.9 uF/cm2, 0.1 eV Gaussian spread 29.1 uF/cm2
```
